**Thermal radiative lifetime of free excitons in a monolayer**

For $k_BT\gg E_0$ the program tests $\tau_{\rm eff}=\tfrac34\tau_0k_BT/E_0$, where $\tau_0$ is the lifetime at zero centre-of-mass wavevector, $E_0=\hbar^2k^2/(2M)$, $k$ is the photon wavevector at the exciton energy and $M$ is the exciton mass. It asserts that the emission rates of the longitudinal and transverse branches agree within 1 % with the decay of an exciton coupled to explicit photon modes. It compares the closed thermal average with quadrature over the wavevector, and the state count with a lattice sum. The finite-scattering formula is compared with the slowest eigenvalue of a kinetic matrix, and the exchange shift and its screening with a Coulomb integral and a finite-difference Poisson solution. Bose occupation and thermal ionization are also checked, by quadrature and by free-energy minimization. For rough parameters in the regime of suspended MoSe₂, the output gives a slope of 10.3 ps/K and an ideal lifetime of 3.08 ns at 300 K. Taken together, exchange, dark states and slow refilling of the light cone raise the 300 K estimate to 10.6 ns and reduce the local temperature exponent at 10 K to 0.23.

## Program and output

```python
"""
Radiative lifetime of a thermal gas of free excitons in a suspended monolayer.
Result under test, for kB*T >> E0:
    tau_eff = (3/4) * tau0 * kB*T / E0,   E0 = hbar^2 k^2 / (2 M),  k = EX/(hbar c)
Symbols: EX exciton energy, M exciton mass, tau0 = 1/Gamma0 lifetime at Q = 0,
Q in-plane wavevector, L/T dipole along/across Q, x = E0/(kB T),
u = sqrt(1-(Q/k)^2), r = Gamma0/(scattering rate), g = number of accessible
exciton states per Q, each weighted by its Boltzmann factor.
Model parameters are rough values in the regime of suspended MoSe2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigvalsh, solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import dawsn

hbar, c, e = const.hbar, const.c, const.e
eps0, kB, m0 = const.epsilon_0, const.k, const.m_e
nm, meV = 1e-9, 1e-3 * const.e

# Chosen parameters
EX = 1.65 * e
M = 1.1 * m0
dipole = e * 0.20 * nm
radius = 1.5 * nm
r0 = 5.0 * nm                  # screening length of the sheet
band_split = 20 * meV          # upper conduction band above the lower one
scatter_slope = 0.05 * meV     # hbar * scattering rate per kelvin
density = 1e14                 # excitons per m^2 (1e10 cm^-2)
binding = 0.5 * e
red_shift = 0.08 * e           # rough shift of EX from low T to 300 K
temperatures = (10.0, 100.0, 300.0)

omega = EX / hbar
k = omega / c
E0 = (hbar * k) ** 2 / (2 * M)
phi2 = 2 / (np.pi * radius ** 2)
Gamma0 = omega * dipole ** 2 * phi2 / (hbar * eps0 * c)
tau0 = 1 / Gamma0

# The 1s relative wavefunction is normalized in the plane
norm = quad(lambda s: 2 * np.pi * s * phi2 * radius ** 2 * np.exp(-2 * s), 0, 40)[0]
assert abs(norm - 1) < 1e-8


# ---- Emission rates: exciton coupled to explicit photon modes in a long box
def rate_from_modes(q_ratio, branch):
    box = 8 * c * tau0
    step = 2 * np.pi / box
    kz_center = k * np.sqrt(1 - q_ratio ** 2)
    kz = step * np.arange(np.ceil((kz_center - 0.25 * k) / step),
                          np.floor((kz_center + 0.25 * k) / step) + 1)
    Q = q_ratio * k
    q = np.sqrt(Q ** 2 + kz ** 2)
    zero = np.zeros_like(kz)
    pol_te = np.array([zero, zero + 1, zero])
    pol_tm = np.array([kz / q, zero, -Q / q])
    direction = np.array([1, 0, 0]) if branch == "L" else np.array([0, 1, 0])
    overlap = (direction @ pol_te) ** 2 + (direction @ pol_tm) ** 2
    # factor 2: modes with +kz and -kz couple through their even combination
    g2 = 2 * c * q * dipole ** 2 * phi2 * overlap / (2 * eps0 * hbar * box)
    H = np.diag(np.concatenate(([0.0], (c * q - omega) / Gamma0)))
    H[0, 1:] = H[1:, 0] = np.sqrt(g2) / Gamma0
    energy, vec = eigh(H)
    pop = [abs(np.sum(vec[0] ** 2 * np.exp(-1j * energy * t))) ** 2
           for t in (1.0, 3.0)]
    return np.log(pop[0] / pop[1]) / 2.0


for q_ratio in (0.0, 0.6):
    u_val = np.sqrt(1 - q_ratio ** 2)
    # 1%: the finite photon bandwidth renormalizes the rate by some 0.3%
    assert abs(rate_from_modes(q_ratio, "T") * u_val - 1) < 0.01
    assert abs(rate_from_modes(q_ratio, "L") / u_val - 1) < 0.01
mode_T, mode_L = rate_from_modes(0.6, "T"), rate_from_modes(0.6, "L")

# ---- State count: explicit sum over allowed wavevectors in a square sheet
side = 100 * nm
grid = 2 * np.pi / side * np.arange(-150, 151)
one_axis = np.exp(-(hbar * grid) ** 2 / (2 * M * kB * 300)).sum()
Z_formula = side ** 2 * M * kB * 300 / (2 * np.pi * hbar ** 2)
assert abs(one_axis ** 2 / Z_formula - 1) < 1e-6


# ---- Thermal average from its definition, in units of Gamma0
def mean_rate_definition(x):
    T_part = quad(lambda s: s * np.exp(-x * s * s) / np.sqrt(1 + s), 0, 1,
                  weight="alg", wvar=(0, -0.5))[0]
    L_part = quad(lambda s: s * np.exp(-x * s * s) * np.sqrt(1 - s * s), 0, 1)[0]
    total = 2 * quad(lambda s: s * np.exp(-x * s * s), 0, 7 / np.sqrt(x))[0]
    return (T_part + L_part) / total


def mean_rate_closed(x):
    z = np.sqrt(x)
    return 0.5 * (1 + (2 * z - 1 / z) * dawsn(z))


for x in (0.01, 0.5, 5.0, 50.0):
    assert abs(mean_rate_definition(x) / mean_rate_closed(x) - 1) < 1e-6
assert abs(mean_rate_definition(500.0) - 1) < 0.01     # cold limit: Gamma0


def tau_linear(T):
    return 0.75 * tau0 * kB * T / E0


tau_def = {T: tau0 / mean_rate_definition(E0 / (kB * T)) for T in temperatures}
for T in temperatures:
    assert abs(tau_def[T] / tau_linear(T) - 1) < 3e-3
exponent_ideal = np.log(tau_def[300.0] / tau_def[10.0]) / np.log(30.0)
assert abs(exponent_ideal - 1) < 1e-3
# The offset 3/5 beyond the linear term
x = 0.01
assert abs(4 / (3 * mean_rate_definition(x)) - 1 / x - 0.6) < 0.01
T_recoil = E0 / kB
ratio_recoil = tau0 / mean_rate_definition(1.0) / tau_linear(T_recoil)


# ---- Finite scattering rate and g accessible states
def cone_factor(r):
    return (2 - 2 * r * np.log1p(1 / r)
            + 2 * (1 / (2 * r) - 1 / r ** 2 + np.log1p(r) / r ** 3))


def slowest_kinetic_rate(x, r, g):
    """Smallest eigenvalue of decay plus relaxation to equilibrium (Gamma0 = 1)."""
    node, weight = np.polynomial.legendre.leggauss(200)
    u, w = (node + 1) / 2, weight / 2
    share = x * 2 * u * w * np.exp(-x * (1 - u * u)) / g
    shares = np.concatenate((share, share))
    shares = np.append(shares, 1 - shares.sum())
    rates = np.concatenate((1 / u, u, [0.0]))
    root = np.sqrt(shares)
    matrix = np.diag(rates + 1 / r) - np.outer(root, root) / r
    return eigvalsh(matrix)[0]


for r in (0.01, 0.1, 3.0):
    for g in (2.0, 5.0):
        ratio = slowest_kinetic_rate(1e-4, r, g) / (1e-4 * cone_factor(r) / g)
        assert abs(ratio - 1) < 2e-3
assert abs(cone_factor(0.001) / (8 / 3) - 1) < 0.01    # fast scattering


# ---- Long-range exchange of the L branch outside the light cone
def exchange_shift(Q):
    return 0.5 * hbar * Gamma0 * (Q / k) / (1 + r0 * Q)


# Unscreened: Coulomb energy of the charge wave, by a real-space integral
bessel_area = float(mp.quadosc(lambda s: mp.besselj(0, s), [0, mp.inf], omega=1))
Q_test = 0.8 / nm
potential = 2 * np.pi * bessel_area / Q_test / (4 * np.pi * eps0)
bare_shift = Q_test ** 2 * dipole ** 2 * phi2 * potential
assert abs(bare_shift / (exchange_shift(Q_test) * (1 + r0 * Q_test)) - 1) < 1e-6

# Screening: Poisson equation for a thin slab polarizable in its plane (nm units)
h, q_nm, r0_nm = 0.0005, 0.8, r0 / nm
z = h * np.arange(-20000, 20001)
profile = (np.abs(z) < 0.00525).astype(float)
profile /= profile.sum() * h
band = np.zeros((3, z.size))
band[0, 1:] = band[2, :-1] = -1 / h ** 2
band[1] = 2 / h ** 2 + q_nm ** 2 * (1 + 2 * r0_nm * profile)
field = solve_banded((1, 1), band, profile)
screened = np.sum(field * profile) * h * 2 * q_nm
# 2%: the slab has a finite thickness
assert abs(screened * (1 + r0_nm * q_nm) - 1) < 0.02


def L_weight(T):
    Q_th = np.sqrt(2 * M * kB * T) / hbar
    return quad(lambda s: 2 * s * np.exp(-s * s - exchange_shift(s * Q_th) / (kB * T)),
                0, 7, limit=200)[0]


def state_count(T):
    # bright pair, two lower-band intervalley states, four upper-band dark states
    return 1 + L_weight(T) + 2 + 4 * np.exp(-band_split / (kB * T))


def depletion(T):
    return (8 / 3) / cone_factor(hbar * Gamma0 / (scatter_slope * T))


def tau_combined(T):
    return tau_linear(T) * state_count(T) / 2 * depletion(T)


def local_exponent(T):
    return np.log(tau_combined(1.01 * T) / tau_combined(T / 1.01)) / (2 * np.log(1.01))


# ---- Bose degeneracy at 10 K
states_10 = state_count(10.0) * M * kB * 10 / (2 * np.pi * hbar ** 2)
boltz_occ = density / states_10
bose_occ = np.expm1(boltz_occ)
fugacity = bose_occ / (1 + bose_occ)
bose_density = states_10 * quad(lambda s: 1 / (np.exp(s) / fugacity - 1), 0, 50)[0]
assert abs(bose_density / density - 1) < 1e-6

# ---- Thermal ionization at 300 K: mass action against free-energy minimum
unit = m0 * kB * 300 / (2 * np.pi * hbar ** 2)
c_x, c_e, c_h = 8 * M / m0 * unit, 4 * M / (2 * m0) * unit, 2 * M / (2 * m0) * unit
K_ion = c_e * c_h / c_x * np.exp(-binding / (kB * 300))
n_free = 2 * K_ion * density / (K_ion + np.sqrt(K_ion ** 2 + 4 * K_ion * density))


def free_energy(log_fraction):
    f = np.exp(log_fraction)
    n_e, n_x = f * density, (1 - f) * density
    return (n_x * (np.log(n_x / c_x) - 1 - binding / (kB * 300))
            + n_e * (np.log(n_e / c_e) + np.log(n_e / c_h) - 2)) / density


best = minimize_scalar(free_energy, bounds=(-16, -1), method="bounded",
                       options={"xatol": 1e-8})
assert abs(np.exp(best.x) / (n_free / density) - 1) < 1e-2

# ---- Printed numbers
print(f"Exciton energy EX = {EX/e:.2f} eV; mass M = {M/m0:.2f} electron masses")
print(f"Dipole length d/e = {dipole/e/nm:.2f} nm; 1s radius a = {radius/nm:.2f} nm")
print(f"Contact density |phi(0)|^2 = {phi2*nm**2:.4f} nm^-2")
print(f"Light-cone wavevector k = {k*nm:.5f} nm^-1")
print(f"Recoil energy E0 = {E0/e*1e6:.3f} ueV; E0/kB = {T_recoil*1e3:.2f} mK")
print(f"Gamma0 = {Gamma0*1e-12:.3f} ps^-1; hbar*Gamma0 = {hbar*Gamma0/meV:.3f} meV")
print(f"Lifetime at Q=0: tau0 = {tau0*1e12:.4f} ps")
print(f"Photon-mode test, Q/k=0.6: T rate {mode_T:.4f}, L rate {mode_L:.4f} Gamma0")
print(f"Slope of linear law = {tau_linear(1.0)*1e12:.3f} ps/K")
print(f"Lifetime/linear law at T=E0/kB: {ratio_recoil:.4f}")
print(f"Ideal-model exponent, 10 to 300 K: {exponent_ideal:.5f}")
for T in temperatures:
    x = E0 / (kB * T)
    Q_th = np.sqrt(2 * M * kB * T) / hbar
    print(f"T = {T:.0f} K: kB*T = {kB*T/meV:.3f} meV; cone fraction = {-np.expm1(-x):.3e}")
    print(f"  lifetime: linear law {tau_linear(T)*1e9:.4f} ns, quadrature {tau_def[T]*1e9:.4f} ns")
    print(f"  thermal Q = {Q_th*nm:.4f} nm^-1; L shift there = {exchange_shift(Q_th)/meV:.2f} meV")
    print(f"  L weight f = {L_weight(T):.4f}; lifetime factor (1+f)/2 = {(1+L_weight(T))/2:.4f}")
    print(f"  all accessible states g = {state_count(T):.3f}; lifetime factor g/2 = {state_count(T)/2:.3f}")
    print(f"  hbar*scattering rate = {scatter_slope*T/meV:.2f} meV; depletion factor = {depletion(T):.3f}")
    print(f"  combined estimate = {tau_combined(T)*1e9:.4f} ns; local exponent = {local_exponent(T):.3f}")
print(f"Screening length r0 = {r0/nm:.1f} nm; conduction splitting = {band_split/meV:.0f} meV")
print(f"Thin-slab screening at Q=0.8 nm^-1: {screened:.4f}; formula {1/(1+r0_nm*q_nm):.4f}")
print(f"Exciton density = {density*1e-4:.1e} cm^-2; binding energy = {binding/e:.2f} eV")
print(f"Bose increase of Q=0 occupation at 10 K = {100*(bose_occ/boltz_occ-1):.2f} %")
print(f"Ionized fraction at 300 K = {n_free/density:.2e}")
print(f"Rough red shift to 300 K = {red_shift/e:.2f} eV")
print(f"  lifetime factor at fixed dipole = {(EX/(EX-red_shift))**3:.3f}")
print("success")
```

Printed output:

```
Exciton energy EX = 1.65 eV; mass M = 1.10 electron masses
Dipole length d/e = 0.20 nm; 1s radius a = 1.50 nm
Contact density |phi(0)|^2 = 0.2829 nm^-2
Light-cone wavevector k = 0.00836 nm^-1
Recoil energy E0 = 2.422 ueV; E0/kB = 28.10 mK
Gamma0 = 2.602 ps^-1; hbar*Gamma0 = 1.712 meV
Lifetime at Q=0: tau0 = 0.3844 ps
Photon-mode test, Q/k=0.6: T rate 1.2525, L rate 0.8010 Gamma0
Slope of linear law = 10.258 ps/K
Lifetime/linear law at T=E0/kB: 1.7338
Ideal-model exponent, 10 to 300 K: 0.99952
T = 10 K: kB*T = 0.862 meV; cone fraction = 2.806e-03
  lifetime: linear law 0.1026 ns, quadrature 0.1028 ns
  thermal Q = 0.1577 nm^-1; L shift there = 9.03 meV
  L weight f = 0.0074; lifetime factor (1+f)/2 = 0.5037
  all accessible states g = 3.007; lifetime factor g/2 = 1.504
  hbar*scattering rate = 0.50 meV; depletion factor = 6.050
  combined estimate = 0.9332 ns; local exponent = 0.229
T = 100 K: kB*T = 8.617 meV; cone fraction = 2.810e-04
  lifetime: linear law 1.0258 ns, quadrature 1.0260 ns
  thermal Q = 0.4988 nm^-1; L shift there = 14.62 meV
  L weight f = 0.2310; lifetime factor (1+f)/2 = 0.6155
  all accessible states g = 3.624; lifetime factor g/2 = 1.812
  hbar*scattering rate = 5.00 meV; depletion factor = 1.671
  combined estimate = 3.1049 ns; local exponent = 0.991
T = 300 K: kB*T = 25.852 meV; cone fraction = 9.367e-05
  lifetime: linear law 3.0774 ns, quadrature 3.0775 ns
  thermal Q = 0.8639 nm^-1; L shift there = 16.63 meV
  L weight f = 0.5555; lifetime factor (1+f)/2 = 0.7777
  all accessible states g = 5.401; lifetime factor g/2 = 2.700
  hbar*scattering rate = 15.00 meV; depletion factor = 1.273
  combined estimate = 10.5820 ns; local exponent = 1.144
Screening length r0 = 5.0 nm; conduction splitting = 20 meV
Thin-slab screening at Q=0.8 nm^-1: 0.1999; formula 0.2000
Exciton density = 1.0e+10 cm^-2; binding energy = 0.50 eV
Bose increase of Q=0 occupation at 10 K = 0.84 %
Ionized fraction at 300 K = 7.69e-04
Rough red shift to 300 K = 0.08 eV
  lifetime factor at fixed dipole = 1.161
success
```
